# Interface charge and gate work function from flat-band voltage series: verification in Python

```python
"""Flat-band voltage against equivalent oxide thickness (EOT).

Result under test, for a charge sheet Q_f at the silicon interface only:
    V_FB = (EWF - PHI_S)/q - Q_f * EOT / eps_SiO2
so the slope gives Q_f and the zero-EOT intercept gives the effective gate
work function EWF once the silicon work function PHI_S is added.
The independent side is a finite-volume Poisson solution of the whole stack
gate / HfO2 / SiO2 / p-Si, whose C-V curve is read at the flat-band
capacitance. Internal units are SI; work functions are in eV.
Positive gate voltage is relative to the silicon bulk.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import t as student_t

Q = sc.e
TEMP = 300.0
VT = sc.k * TEMP / Q
NM = 1e-9
PER_CM2 = 1e4      # one per cm2 expressed per m2
PER_CM3 = 1e6      # one per cm3 expressed per m3

# Rough typical material parameters and chosen example values
K_OX, K_HK, K_SI = 3.9, 19.5, 11.7
E_OX, E_HK, E_SI = (k * sc.epsilon_0 for k in (K_OX, K_HK, K_SI))
CHI, GAP = 4.05, 1.12
NV = 3.1e19 * PER_CM3
NA = 1e17 * PER_CM3
EWF_TRUE = 4.70
NF_TRUE = 4e11 * PER_CM2
HK = 2.5 * NM
IL = np.array([2.0, 3.0, 4.0, 5.5, 7.0]) * NM
DEVIATION_MV = np.array([2.0, -3.0, 1.0, 2.0, -2.0])


def silicon_work_function(doping, temp=TEMP):
    """Nondegenerate p-type silicon, fixed gap and affinity, in eV."""
    nv = NV * (temp / 300.0) ** 1.5
    return CHI + GAP - sc.k * temp / Q * np.log(nv / doping)


PHI_S = silicon_work_function(NA)
PHI_MS = EWF_TRUE - PHI_S
EF_ABOVE_EV = CHI + GAP - PHI_S
PHI_F = GAP / 2 - EF_ABOVE_EV      # midgap minus Fermi level, in eV
N_HK, N_IL, N_SI = 20, 40, 1200
SURF = N_HK + N_IL                 # node at the SiO2/Si interface


def debye_length(doping):
    return np.sqrt(E_SI * VT / (Q * doping))


def build_stack(hk, il, n_if=NF_TRUE, n_mid=0.0, n_bulk=0.0,
                dipole=0.0, d_it=0.0):
    """Cell conductances eps/h, fixed node charge, silicon node widths."""
    h_si = 0.2 * NM
    h_il = il / N_IL
    cells = np.r_[np.full(N_HK, hk / N_HK), np.full(N_IL, h_il),
                  np.full(N_SI, h_si)]
    eps = np.r_[np.full(N_HK, E_HK), np.full(N_IL, E_OX),
                np.full(N_SI, E_SI)]
    fixed = np.zeros(cells.size + 1)
    fixed[SURF] += Q * n_if
    fixed[N_HK] += Q * n_mid
    fixed[N_HK:SURF] += Q * n_bulk * h_il / 2
    fixed[N_HK + 1:SURF + 1] += Q * n_bulk * h_il / 2
    # Dipole: positive sheet on the gate side, negative on the channel side
    fixed[N_HK] += E_OX * dipole / h_il
    fixed[N_HK + 1] -= E_OX * dipole / h_il
    width = np.zeros(cells.size + 1)
    width[SURF:-1] += h_si / 2
    width[SURF + 1:] += h_si / 2
    return eps / cells, fixed, width, d_it


def solve_stack(gate_voltage, stack):
    """High-frequency capacitance per area and silicon surface potential."""
    g, fixed, width, d_it = stack
    psi = np.zeros(g.size + 1)
    psi[0] = gate_voltage - PHI_MS
    band = np.zeros((3, g.size - 1))
    band[0, 1:] = g[1:-1]
    band[2, :-1] = g[1:-1]
    converged = False
    for _ in range(400):
        holes = Q * NA * width * np.exp(-psi / VT)
        residual = (g[:-1] * (psi[:-2] - psi[1:-1])
                    + g[1:] * (psi[2:] - psi[1:-1])
                    + (fixed + holes - Q * NA * width)[1:-1])
        residual[SURF - 1] += Q * d_it * (PHI_F - psi[SURF])
        band[1] = -(g[:-1] + g[1:]) - holes[1:-1] / VT
        band[1, SURF - 1] -= Q * d_it
        step = solve_banded((1, 1), band, -residual)
        largest = max(np.max(np.abs(step[SURF - 1:])), 1e-30)
        psi[1:-1] += step * min(1.0, 0.1 / largest)
        if np.max(np.abs(step)) < 1e-9:
            converged = True
            break
    assert converged, "Poisson iteration did not converge"
    # Assumption: traps hold their charge during the test signal
    holes = Q * NA * width * np.exp(-psi / VT)
    band[1] = -(g[:-1] + g[1:]) - holes[1:-1] / VT
    drive = np.zeros(g.size - 1)
    drive[0] = -g[0]
    response = solve_banded((1, 1), band, drive)
    return g[0] * (1 - response[0]), psi[SURF]


def flat_band_capacitance(eot, doping):
    return 1 / (eot / E_OX + debye_length(doping) / E_SI)


def simulate_series(hk, il, assumed_doping=NA, **charges):
    """EOT, V_FB read from the C-V curve, and surface potential there."""
    hk, il = np.broadcast_arrays(hk, il)
    eot = il + hk * E_OX / E_HK
    volts, surface = [], []
    for h, i, thickness in zip(hk, il, eot):
        stack = build_stack(h, i, **charges)
        target = flat_band_capacitance(thickness, assumed_doping)
        v = brentq(lambda x: solve_stack(x, stack)[0] - target,
                   -1.3, 0.2, xtol=1e-10)
        volts.append(v)
        surface.append(solve_stack(v, stack)[1])
    return eot, np.array(volts), np.array(surface)


def fit_line(x, y):
    dx = x - x.mean()
    slope = np.sum(dx * (y - y.mean())) / np.sum(dx**2)
    return slope, y.mean() - slope * x.mean()


def extract(eot, volts, phi_s=PHI_S):
    """Apparent interface charge density (1/m2) and EWF (eV)."""
    slope, intercept = fit_line(eot, volts)
    return -slope * E_OX / Q, intercept + phi_s


# Clean series: recovery of the solver's own inputs
eot, v_clean, surface = simulate_series(HK, IL)
n_clean, ewf_clean = extract(eot, v_clean)
assert np.max(np.abs(surface)) < 2e-5
assert abs(n_clean / NF_TRUE - 1) < 1e-3
assert abs(ewf_clean - EWF_TRUE) < 5e-5

# Readings, fit and uncertainty
readings = np.round(v_clean + DEVIATION_MV * 1e-3, 3)
slope, intercept = fit_line(eot, readings)
check = np.polyfit(eot / NM, readings, 1)
assert np.allclose([slope * NM, intercept], check, rtol=1e-9)
n_fit, ewf_fit = extract(eot, readings)
count = len(eot)
s_tt = np.sum((eot - eot.mean())**2)
s_tv = np.sum((eot - eot.mean()) * (readings - readings.mean()))
residuals = readings - intercept - slope * eot
scatter = np.sqrt(np.sum(residuals**2) / (count - 2))
slope_factor = 1 / np.sqrt(s_tt)
intercept_factor = np.sqrt(1 / count + eot.mean()**2 / s_tt)
se_slope = scatter * slope_factor
se_intercept = scatter * intercept_factor
rng = np.random.default_rng(7)
noise = 0.003
trials = v_clean[:, None] + noise * rng.standard_normal((count, 40000))
trial_fits = np.polyfit(eot / NM, trials, 1)
assert abs(trial_fits[0].std() / (noise * slope_factor * NM) - 1) < 0.03
assert abs(trial_fits[1].std() / (noise * intercept_factor) - 1) < 0.03
t95 = student_t.ppf(0.975, count - 2)
n_half = t95 * se_slope * E_OX / Q
ewf_half = t95 * se_intercept
assert abs(n_fit - NF_TRUE) < n_half
assert abs(ewf_fit - EWF_TRUE) < ewf_half

# A dipole changes the intercept and leaves the slope alone
DIPOLE = 0.10
_, v_dip, _ = simulate_series(HK, IL, dipole=DIPOLE)
n_dip, ewf_dip = extract(eot, v_dip)
assert abs(n_dip / n_clean - 1) < 1e-3
assert abs(ewf_dip - ewf_clean - DIPOLE) < 5e-5

# Charge at the HfO2/SiO2 interface, with either layer varied
N_MID = 5e11 * PER_CM2
hk_eot = HK * E_OX / E_HK
_, v_mid, _ = simulate_series(HK, IL, n_mid=N_MID)
n_mid_il, ewf_mid_il = extract(eot, v_mid)
assert abs(n_mid_il / NF_TRUE - 1) < 1e-3
assert abs(ewf_mid_il - EWF_TRUE + Q * N_MID * hk_eot / E_OX) < 5e-5
IL_FIXED = 2.0 * NM
hk_varied = np.array([2.0, 3.0, 4.0, 5.0, 6.0]) * NM
eot_hk, v_hk, _ = simulate_series(hk_varied, IL_FIXED, n_mid=N_MID)
n_mid_hk, ewf_mid_hk = extract(eot_hk, v_hk)
assert abs(n_mid_hk / (NF_TRUE + N_MID) - 1) < 1e-3
assert abs(ewf_mid_hk - EWF_TRUE - Q * N_MID * IL_FIXED / E_OX) < 1e-4

# Uniform charge in SiO2 bends the plot
N_BULK = 1e17 * PER_CM3
_, v_bulk, _ = simulate_series(HK, IL, n_bulk=N_BULK)
bulk_formula = -Q * N_BULK * (eot**2 - hk_eot**2) / (2 * E_OX)
assert np.max(np.abs(v_bulk - v_clean - bulk_formula)) < 5e-5
n_bulk_fit, ewf_bulk_fit = extract(eot, v_bulk)
b_slope, b_intercept = fit_line(eot, v_bulk)
bulk_misfit = np.max(np.abs(v_bulk - b_intercept - b_slope * eot))

# Interface traps, neutral when the Fermi level is at midgap and assumed
# not to follow the test signal
D_IT = 1e11 * PER_CM2
_, v_trap, _ = simulate_series(HK, IL, d_it=D_IT)
n_trap, ewf_trap = extract(eot, v_trap)
assert abs((n_trap - NF_TRUE) / (D_IT * PHI_F) - 1) < 0.01
assert abs(ewf_trap - EWF_TRUE) < 5e-5

# Constant excess in the thicknesses of the line fit only: V_FB is still read
# with the true EOT in C_FB. An excess there too would also shift V_FB.
OFFSET = 0.3 * NM
n_off, ewf_off = extract(eot + OFFSET, v_clean)
assert abs(n_off / n_clean - 1) < 1e-9
assert abs(ewf_off - ewf_clean - Q * NF_TRUE * OFFSET / E_OX) < 5e-5

# Doping taken too high: wrong flat-band capacitance and wrong PHI_S
RATIO = 1.2
_, v_dop, _ = simulate_series(HK, IL, assumed_doping=RATIO * NA)
n_dop, ewf_dop = extract(eot, v_dop, silicon_work_function(RATIO * NA))


def relative_silicon_capacitance(u):
    return (np.exp(-u) - 1) / np.sqrt(2 * (np.exp(-u) + u - 1))


u_wrong = brentq(lambda u: relative_silicon_capacitance(u)
                 - np.sqrt(RATIO), -4.0, -1e-3)
charge_wrong = (np.sqrt(2) * E_SI * VT / debye_length(NA)
                * np.sqrt(np.exp(-u_wrong) + u_wrong - 1))
assert abs((n_dop - NF_TRUE) / (charge_wrong / Q) - 1) < 0.01
assert abs(ewf_dop - EWF_TRUE - VT * (u_wrong + np.log(RATIO))) < 1e-4


# Degeneracy: Fermi level from the Fermi-Dirac integral
def hole_density(eta):
    """eta is (E_F - E_V)/kT; substitution energy = x**2 removes the root."""
    integral = quad(lambda x: 2 * x**2 / (1 + np.exp(x**2 + eta)),
                    0, 8, epsabs=1e-13, epsrel=1e-11)[0]
    return NV * 2 / np.sqrt(np.pi) * integral


eta_fd = brentq(lambda eta: hole_density(eta) - NA, 1.0, 12.0)
degeneracy_shift = abs(eta_fd * VT - EF_ABOVE_EV)
assert degeneracy_shift < 1e-4

# Incomplete boron ionization; level depth is a rough typical value
BORON_DEPTH = 0.045


def silicon_charge_density(eta):
    """Holes minus ionized acceptors, acceptor degeneracy four."""
    holes = NV * np.exp(-eta)
    ionized = NA / (1 + 4 * np.exp(BORON_DEPTH / VT - eta))
    return holes - ionized


eta_ion = brentq(silicon_charge_density, 1.0, 12.0)
ionized_fraction = NV * np.exp(-eta_ion) / NA
ionization_shift = (eta_ion * VT - EF_ABOVE_EV)
screening_ratio = -(silicon_charge_density(eta_ion + 1e-4)
                    - silicon_charge_density(eta_ion - 1e-4)) / 2e-4 / NA
assert abs(screening_ratio - 1) < 0.02

# Temperature 10 K above the value used in the silicon reference
temperature_error = PHI_S - silicon_work_function(NA, TEMP + 10)

# Low-bias direct tunnelling through the thinnest stack (rough barriers)
lengths = np.array([HK, IL[0]])
barriers = np.array([2.2, 3.8])
masses = np.array([0.15, 0.5])
kappa = np.sqrt(2 * masses * sc.m_e * barriers * Q) / sc.hbar
transmission = np.exp(-2 * np.sum(kappa * lengths))
path = np.sum(lengths / kappa)
quantum = 2 * Q**2 / sc.h
conductance = quantum * transmission / (4 * np.pi * path)
# Integral over transverse wave number k, written with y = k**2 * path
direct = quad(lambda y: np.exp(-2 * np.sum(
    lengths * (np.sqrt(kappa**2 + y / path) - kappa))), 0, 60)[0]
conductance_direct = quantum * transmission * direct / (4 * np.pi * path)
assert abs(conductance / conductance_direct - 1) < 0.2
admittance = 2 * np.pi * 1e5 * flat_band_capacitance(eot[0], NA)
leak_ratio = conductance_direct / admittance
assert leak_ratio < 1e-3


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def charge_text(value):
    return f"{value / PER_CM2:.3e}"


def shift_text(ewf):
    return f"{(ewf - EWF_TRUE) * 1e3:+.1f}"


show("Temperature", f"{TEMP:.0f}", "K")
show("Relative permittivity SiO2, HfO2, Si", f"{K_OX}, {K_HK}, {K_SI}")
show("Si affinity, gap", f"{CHI:.2f}, {GAP:.2f}", "eV")
show("N_v, N_A", f"{NV/PER_CM3:.2e}, {NA/PER_CM3:.2e}", "cm^-3")
show("HfO2 thickness, its EOT", f"{HK/NM:.2f}, {hk_eot/NM:.3f}", "nm")
show("E_F - E_V in Si", f"{EF_ABOVE_EV:.4f}", "eV")
show("Si work function", f"{PHI_S:.4f}", "eV")
show("Debye length", f"{debye_length(NA)/NM:.2f}", "nm")
for i in range(count):
    c_fb = flat_band_capacitance(eot[i], NA) * 100
    print(f"SiO2 {IL[i]/NM:.1f} nm, EOT {eot[i]/NM:.2f} nm, "
          f"C_FB {c_fb:.4f} uF/cm2, V_FB {readings[i]:.3f} V")
show("Added reading deviations", DEVIATION_MV.tolist(), "mV")
show("Mean EOT", f"{eot.mean()/NM:.3f}", "nm")
show("Mean V_FB", f"{readings.mean():.4f}", "V")
show("S_TT", f"{s_tt/NM**2:.3f}", "nm^2")
show("S_TV", f"{s_tv/NM:.4f}", "V nm")
show("Slope", f"{slope*NM*1e3:.2f}", "mV/nm")
show("Intercept", f"{intercept:.4f}", "V")
show("Residuals", np.round(residuals * 1e3, 2).tolist(), "mV")
show("Residual scatter s", f"{scatter*1e3:.2f}", "mV")
show("Standard error, slope", f"{se_slope*NM*1e3:.2f}", "mV/nm")
show("Standard error, intercept", f"{se_intercept*1e3:.2f}", "mV")
show("Student factor, 95%", f"{t95:.3f}")
show("Fitted fixed charge", charge_text(n_fit), "cm^-2")
show("  95% half-width", charge_text(n_half), "cm^-2")
show("  as charge", f"{n_fit*Q*100:.4f}", "uC/cm2")
show("Fitted EWF", f"{ewf_fit:.4f}", "eV")
show("  95% half-width", f"{ewf_half:.4f}", "eV")
show("Simulation input charge", charge_text(NF_TRUE), "cm^-2")
show("Simulation input EWF", f"{EWF_TRUE:.3f}", "eV")
show("Noise-free fit charge", charge_text(n_clean), "cm^-2")
show("Noise-free fit EWF", f"{ewf_clean:.5f}", "eV")
show("Dipole added, EWF shift",
     f"{DIPOLE*1e3:.0f}, {(ewf_dip-ewf_clean)*1e3:.1f}", "mV, meV")
show("Inner-interface charge added", charge_text(N_MID), "cm^-2")
show("  SiO2 varied: EWF shift", shift_text(ewf_mid_il), "meV")
show("  HfO2 varied, SiO2 fixed at", f"{IL_FIXED/NM:.1f}", "nm")
show("  HfO2 varied: apparent charge", charge_text(n_mid_hk), "cm^-2")
show("  HfO2 varied: EWF shift", shift_text(ewf_mid_hk), "meV")
print(f"SiO2 bulk charge {N_BULK/PER_CM3:.1e} cm^-3: apparent charge "
      f"{charge_text(n_bulk_fit)} cm^-2")
print(f"  EWF shift {shift_text(ewf_bulk_fit)} meV, "
      f"largest misfit {bulk_misfit*1e3:.2f} mV")
print(f"Traps {D_IT/PER_CM2:.1e} /(eV cm2), E_mid-E_F {PHI_F:.3f} eV: "
      f"added charge {charge_text(n_trap-NF_TRUE)} cm^-2")
print(f"EOT excess {OFFSET/NM:.1f} nm in line fit only: EWF shift "
      f"{shift_text(ewf_off)} meV")
print(f"Doping assumed {RATIO:.1f} times true: added charge "
      f"{charge_text(n_dop-NF_TRUE)} cm^-2")
print(f"  surface potential {u_wrong*VT*1e3:.2f} mV, "
      f"EWF shift {shift_text(ewf_dop)} meV")
show("Degeneracy shift of E_F", f"{degeneracy_shift*1e3:.3f}", "meV")
print(f"Boron ionized {ionized_fraction:.3f}, E_F shift "
      f"{ionization_shift*1e3:.2f} meV, screening {screening_ratio:.3f}")
show("Si reference drop if 10 K hotter", f"{temperature_error*1e3:.1f}", "meV")
show("SiO2 field at flat band", f"{Q*NF_TRUE/E_OX/1e8:.3f}", "MV/cm")
show("Tunnel conductance / 100 kHz admittance", f"{leak_ratio:.1e}")
print("all tests passed")
```

Printed output:

```
Temperature: 300 K
Relative permittivity SiO2, HfO2, Si: 3.9, 19.5, 11.7
Si affinity, gap: 4.05, 1.12 eV
N_v, N_A: 3.10e+19, 1.00e+17 cm^-3
HfO2 thickness, its EOT: 2.50, 0.500 nm
E_F - E_V in Si: 0.1483 eV
Si work function: 5.0217 eV
Debye length: 12.93 nm
SiO2 2.0 nm, EOT 2.50 nm, C_FB 0.5071 uF/cm2, V_FB -0.366 V
SiO2 3.0 nm, EOT 3.50 nm, C_FB 0.4422 uF/cm2, V_FB -0.390 V
SiO2 4.0 nm, EOT 4.50 nm, C_FB 0.3920 uF/cm2, V_FB -0.404 V
SiO2 5.5 nm, EOT 6.00 nm, C_FB 0.3349 uF/cm2, V_FB -0.431 V
SiO2 7.0 nm, EOT 7.50 nm, C_FB 0.2924 uF/cm2, V_FB -0.463 V
Added reading deviations: [2.0, -3.0, 1.0, 2.0, -2.0] mV
Mean EOT: 4.800 nm
Mean V_FB: -0.4108 V
S_TT: 15.800 nm^2
S_TV: -0.2973 V nm
Slope: -18.82 mV/nm
Intercept: -0.3205 V
Residuals: [1.52, -3.66, 1.16, 2.38, -1.4] mV
Residual scatter s: 2.87 mV
Standard error, slope: 0.72 mV/nm
Standard error, intercept: 3.69 mV
Student factor, 95%: 3.182
Fitted fixed charge: 4.055e+11 cm^-2
  95% half-width: 4.948e+10 cm^-2
  as charge: 0.0650 uC/cm2
Fitted EWF: 4.7012 eV
  95% half-width: 0.0118 eV
Simulation input charge: 4.000e+11 cm^-2
Simulation input EWF: 4.700 eV
Noise-free fit charge: 4.000e+11 cm^-2
Noise-free fit EWF: 4.70000 eV
Dipole added, EWF shift: 100, 100.0 mV, meV
Inner-interface charge added: 5.000e+11 cm^-2
  SiO2 varied: EWF shift: -11.6 meV
  HfO2 varied, SiO2 fixed at: 2.0 nm
  HfO2 varied: apparent charge: 9.000e+11 cm^-2
  HfO2 varied: EWF shift: +46.4 meV
SiO2 bulk charge 1.0e+17 cm^-3: apparent charge 4.502e+11 cm^-2
  EWF shift +5.2 meV, largest misfit 0.73 mV
Traps 1.0e+11 /(eV cm2), E_mid-E_F 0.412 eV: added charge 4.116e+10 cm^-2
EOT excess 0.3 nm in line fit only: EWF shift +5.6 meV
Doping assumed 1.2 times true: added charge 3.619e+10 cm^-2
  surface potential -6.92 mV, EWF shift -2.2 meV
Degeneracy shift of E_F: 0.029 meV
Boron ionized 0.936, E_F shift 1.72 meV, screening 0.996
Si reference drop if 10 K hotter: 6.3 meV
SiO2 field at flat band: 0.186 MV/cm
Tunnel conductance / 100 kHz admittance: 3.9e-10
all tests passed
```
